# A GW gap flat in band count need not be converged: a numerical check

```python
"""
Claim under test: a GW gap can be flat against the number of bands at a small
dielectric-matrix cutoff and still move when both parameters are raised.

The system is a model crystal in the rough regime of ZnO, not ab initio ZnO.
Nine filled orbitals (O s, O p, Zn d) are Gaussian Bloch sums with set energies.
Empty states diagonalize kinetic energy in the complement of the filled space.
M_nm(G) = integral phi_n phi_m exp(-i G.r); v(G) = 4 pi/(V G^2).
Sigma is the RPA correlation self-energy at the starting energy of a band edge.
The correlation gap is Sigma(conduction edge) - Sigma(valence edge).
For a uniform gas of density rho, the part of Sigma beyond momentum Q tends to
-8 rho/(3 Q^3). Internal units are Hartree atomic units.
"""
import numpy as np
from scipy.constants import physical_constants, k as boltzmann, e as charge

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9

# Rough or round model inputs
lattice_nm = 0.46
radius_s_nm, radius_p_nm, radius_d_nm = 0.058, 0.069, 0.053
start_gap_ev, d_weight = 3.0, 0.25
level_s_ev, level_d_ev = -20.0, -7.0
basis_cut_ev = 800.0
matrix_cuts_ev = np.array([60.0, 100.0, 180.0, 300.0])
epsilon_rough, temperature = 3.7, 350.0
NOCC = 9

# Crystal and plane waves, ordered as zero, half set, negative half set
a = lattice_nm / BOHR_NM
direct = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
volume = abs(np.linalg.det(direct))
reciprocal = 2 * np.pi * np.linalg.inv(direct).T
span = 9
axis = np.arange(-span, span + 1)
miller = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
square = np.sum((miller @ reciprocal) ** 2, axis=1)
positive = miller @ np.array([10000, 100, 1]) > 0
keep = positive & (square / 2 <= basis_cut_ev / HARTREE)
half, half_square = miller[keep], square[keep]
order = np.argsort(np.round(half_square, 8), kind="stable")
half, half_square = half[order], half_square[order]
nhalf = len(half)
waves = np.vstack([np.zeros((1, 3), int), half, -half])
nbasis = len(waves)
gvec = waves @ reciprocal
gsquare = np.sum(gvec ** 2, axis=1)
assert np.max(np.abs(waves)) < span
offset = 2 * span
table = np.full((2 * offset + 1,) * 3, nbasis)
table[tuple((waves + offset).T)] = np.arange(nbasis)


def to_real(c):
    h = c[1:nhalf + 1]
    return np.concatenate([[c[0].real], np.sqrt(2) * h.real, np.sqrt(2) * h.imag])


def to_complex(x):
    h = (x[1:nhalf + 1] + 1j * x[nhalf + 1:]) / np.sqrt(2)
    return np.concatenate([x[:1].astype(complex), h, h.conj()])


def bloch_sum(polynomial, ell, radius_nm, site):
    exponent = (ell + 1.5) / (radius_nm / BOHR_NM) ** 2
    c = (-1j) ** ell * polynomial * np.exp(-gsquare / (2 * exponent))
    x = to_real(c * np.exp(-1j * gvec @ site))
    return x / np.linalg.norm(x)


gx, gy, gz = gvec.T
zinc, oxygen = np.zeros(3), np.full(3, a / 4)
columns = [bloch_sum(np.ones(nbasis), 0, radius_s_nm, oxygen)]
columns += [bloch_sum(p, 1, radius_p_nm, oxygen) for p in (gx, gy, gz)]
d_polynomials = (gy * gz, gz * gx, gx * gy, gx**2 - gy**2, 3 * gz**2 - gsquare)
columns += [bloch_sum(p, 2, radius_d_nm, zinc) for p in d_polynomials]
raw = np.array(columns).T
s_val, s_vec = np.linalg.eigh(raw.T @ raw)
filled = raw @ (s_vec / np.sqrt(s_val)) @ s_vec.T

# Empty states: kinetic energy projected on the complement of the filled space
kinetic = np.concatenate([[0.0], half_square / 2, half_square / 2])
t_filled = kinetic[:, None] * filled
projected = np.diag(kinetic) - filled @ t_filled.T - t_filled @ filled.T
projected += filled @ (filled.T @ t_filled + 1000 * np.eye(NOCC)) @ filled.T
t_values, t_vectors = np.linalg.eigh(projected)
empty, t_empty = t_vectors[:, :-NOCC], t_values[:-NOCC]
coeff = to_complex(np.hstack([filled, empty]))
filled_energy = np.array([level_s_ev, 0, 0, 0] + [level_d_ev] * 5) / HARTREE
gap = start_gap_ev / HARTREE
energy = np.concatenate([filled_energy, t_empty - t_empty[0] + gap])

# Pair amplitudes as real vectors, scaled by sqrt(v)
nh = int(np.sum(half_square / 2 <= matrix_cuts_ev[-1] / HARTREE))
shift_index = table[tuple(np.moveaxis(
    half[:nh, None, :] - waves[None, :, :] + offset, 2, 0))]
root_v = np.repeat(np.sqrt(4 * np.pi / volume / half_square[:nh]), 2)
sizes = [2 * int(np.sum(half_square / 2 <= c / HARTREE)) for c in matrix_cuts_ev]


def pair_vectors(n):
    padded = np.append(coeff[:, n], 0)
    m = padded[shift_index] @ coeff
    out = np.empty((2 * nh, nbasis))
    out[0::2], out[1::2] = np.sqrt(2) * m.real, np.sqrt(2) * m.imag
    return out * root_v[:, None]


pairs = np.array([pair_vectors(n) for n in range(NOCC)])
conduction_pairs = pair_vectors(NOCC)


def rotation(weight):
    u = np.eye(NOCC)
    for i in (1, 2, 3):
        u[i, i] = u[i + 3, i + 3] = np.sqrt(1 - weight)
        u[i, i + 3], u[i + 3, i] = np.sqrt(weight), -np.sqrt(weight)
    return u


def rotated_pairs(u):
    p = np.tensordot(u, pairs, 1)
    p[:, :, :NOCC] = p[:, :, :NOCC] @ u.T
    c = conduction_pairs.copy()
    c[:, :NOCC] = c[:, :NOCC] @ u.T
    return p, c


def whole_shell(count):
    while count < nbasis and energy[count] - energy[count - 1] < 1e-6:
        count += 1
    return count


bands = [whole_shell(n) for n in (100, 200, 400, 800)] + [nbasis]
nodes, weights = np.polynomial.legendre.leggauss(10)
frequencies = np.concatenate([[0.0], 2 * (1 + nodes) / (1 - nodes)])
freq_weights = np.concatenate([[0.0], 4 * weights / (1 - nodes) ** 2])


def self_energies(p, c, band_list, size_list):
    """Imaginary-frequency integral; the static peak is integrated analytically."""
    scale = 1.5
    probes = ((p[1], 0.0), (c, gap))
    result = np.zeros((2, len(band_list), len(size_list)))
    static, blocks, low = {}, [], NOCC
    for high in band_list:
        b = p[:, :, low:high].transpose(1, 0, 2).reshape(2 * nh, -1)
        d = (energy[None, low:high] - energy[:NOCC, None]).ravel()
        blocks.append((b[:max(size_list)], d))
        low = high
    for w, dw in zip(frequencies, freq_weights):
        response = np.zeros((max(size_list),) * 2)
        for ib, (b, d) in enumerate(blocks):
            scaled = b * np.sqrt(4 * d / (d * d + w * w))
            response += scaled @ scaled.T
            nb = band_list[ib]
            sign = np.where(np.arange(nb) < NOCC, -1.0, 1.0)
            for ic, size in enumerate(size_list):
                one = np.eye(size)
                wc = np.linalg.inv(one + response[:size, :size]) - one
                for ip, (vectors, level) in enumerate(probes):
                    v = vectors[:size, :nb]
                    q = np.sum(v * (wc @ v), axis=0)
                    dist = np.abs(level - energy[:nb])
                    if w == 0:
                        static[ip, ib, ic] = q
                        term = 0.5 * q * scale / (scale + dist)
                    else:
                        rest = q - static[ip, ib, ic] * scale**2 / (scale**2 + w*w)
                        term = dw / np.pi * dist / (dist**2 + w*w) * rest
                    result[ip, ib, ic] += np.sum(sign * term)
    return result


mix = rotation(d_weight)
mixed, mixed_c = rotated_pairs(mix)
sigma = self_energies(mixed, mixed_c, bands, sizes) * HARTREE
corr_gap = sigma[1] - sigma[0]

# Independent pole sum from the RPA excitation problem
nb, size = bands[0], sizes[1]
trans = mixed[:, :size, NOCC:nb].transpose(1, 0, 2).reshape(size, -1)
delta = (energy[None, NOCC:nb] - energy[:NOCC, None]).ravel()
root = np.sqrt(delta)
rpa = np.diag(delta**2) + 4 * root[:, None] * (trans.T @ trans) * root[None, :]
omega2, modes = np.linalg.eigh(rpa)
omega = np.sqrt(omega2)
fields = np.sqrt(2) * trans @ (root[:, None] * modes / np.sqrt(omega))
pole_sigma, z_factor = [], []
for vectors, level in ((mixed[1], 0.0), (mixed_c, gap)):
    strength = (vectors[:size, :nb].T @ fields) ** 2
    denominator = omega[None, :] + np.abs(level - energy[:nb])[:, None]
    sign = np.where(np.arange(nb) < NOCC, 1.0, -1.0)[:, None]
    pole_sigma.append(np.sum(sign * strength / denominator) * HARTREE)
    z_factor.append(1 / (1 + np.sum(strength / denominator**2)))

# Real-space check of a pair amplitude, and density overlaps
grid = 36


def on_grid(c):
    box = np.zeros((grid,) * 3, complex)
    box[tuple((waves % grid).T)] = c
    return np.fft.ifftn(box).real * grid**3 / np.sqrt(volume)


filled_grid = [on_grid(c) for c in (coeff[:, :NOCC] @ mix.T).T]
conduction_grid = on_grid(coeff[:, NOCC])
density = 2 * sum(f**2 for f in filled_grid)
overlap_v = volume * np.mean(filled_grid[1] ** 2 * density)
overlap_c = volume * np.mean(conduction_grid**2 * density)
test_band = 40
product = np.fft.fftn(filled_grid[1] * on_grid(coeff[:, test_band]))
direct_m = product[tuple((half[:nh] % grid).T)] * volume / grid**3
plane_m = mixed[1][:, test_band] / root_v / np.sqrt(2)
pair_error = np.max(np.abs(direct_m - plane_m[0::2] - 1j * plane_m[1::2]))

# Weight carried by high bands, inside and outside the small matrix cutoff
amplitude2 = (mixed[1] / root_v[:, None]) ** 2
high_weight = np.sum(amplitude2[:, bands[-2]:], axis=1)
inside = np.mean(high_weight[:sizes[1]])
outside = np.mean(high_weight[sizes[1]:])
captured = np.mean(np.sum(amplitude2[sizes[2]:], axis=1))

# Same crystal without d admixture at the valence edge
plain, plain_c = rotated_pairs(np.eye(NOCC))
plain_sigma = self_energies(plain, plain_c, [nbasis], [sizes[1], sizes[-1]])
plain_gap = (plain_sigma[1, 0] - plain_sigma[0, 0]) * HARTREE
plain_shift = plain_gap[1] - plain_gap[0]

# Uniform-gas tail from the full RPA response
rho, tail_q = 2 * NOCC / volume, 12.0
fermi = (3 * np.pi**2 * rho) ** (1 / 3)
x, wx = np.polynomial.legendre.leggauss(40)
gas_tail = 0.0
for u, wu in zip((1 + x) / 2, wx / 2):
    q = tail_q / u
    recoil = q * q / 2
    angle = np.pi / 4 * (1 + x)
    w = recoil * np.tan(angle)
    dw = recoil / np.cos(angle) ** 2 * np.pi / 4 * wx
    z = fermi * x
    d = recoil + q * z
    kernel = d[None, :] / (d[None, :] ** 2 + w[:, None] ** 2)
    chi = -fermi / (2 * np.pi**2) * (kernel @ (wx * (fermi**2 - z**2)))
    v = 4 * np.pi / q**2
    wc = v * (v * chi / (1 - v * chi))
    inner = np.sum(dw * recoil / (recoil**2 + w**2) * wc) / np.pi
    gas_tail += wu * tail_q / u**2 * q * q / (2 * np.pi**2) * inner
gas_law = -8 * rho / (3 * tail_q**3)

# Convergence measures and sizes of neglected effects
flat = corr_gap[-1, 1] - corr_gap[-2, 1]
joint_shift = corr_gap[-1, -1] - corr_gap[-2, 1]
cutoff_shift = corr_gap[-1, -1] - corr_gap[-1, 1]
top_band_step = corr_gap[-1, -1] - corr_gap[-2, -1]
last_step = corr_gap[-1, -1] - corr_gap[-1, -2]
momenta = np.sqrt(2 * matrix_cuts_ev / HARTREE)
law_step = 8 / 3 * (overlap_v - overlap_c) * HARTREE
law_step *= momenta[-2] ** -3 - momenta[-1] ** -3
shell = half_square[sizes[1] // 2:nh]
lattice_sum = 2 * np.sum(16 * np.pi**2 / volume / shell**3)
continuum = 8 / 3 * (momenta[1] ** -3 - momenta[-1] ** -3)
zone_radius = (6 * np.pi**2 / volume) ** (1 / 3)
head = -(1 - 1 / epsilon_rough) * 2 / np.pi * zone_radius * HARTREE

print("MODEL CRYSTAL IN THE ROUGH REGIME OF ZnO")
print(f"lattice constant = {lattice_nm:.3f} nm")
print(f"cell volume = {volume * BOHR_NM**3:.5f} nm^3")
print(f"rms radii O s, O p, Zn d = {radius_s_nm:.3f}, "
      f"{radius_p_nm:.3f}, {radius_d_nm:.3f} nm")
print(f"filled levels O s, Zn d = {level_s_ev:.1f}, {level_d_ev:.1f} eV")
print(f"starting gap = {start_gap_ev:.2f} eV")
print(f"d weight at valence edge = {d_weight:.2f}")
print(f"plane-wave basis cutoff = {basis_cut_ev:.0f} eV")
print(f"plane waves = {nbasis}; valence electrons = {2 * NOCC}")
print("CORRELATION PART OF GAP (eV)")
print("cutoff eV | G count | bands: " + " ".join(f"{n:8d}" for n in bands))
for i, cut in enumerate(matrix_cuts_ev):
    print(f"{cut:9.0f} | {sizes[i]:7d} |        "
          + " ".join(f"{value:8.4f}" for value in corr_gap[:, i]))
print("CONVERGENCE")
print(f"last band step at 100 eV cutoff = {flat:.4f} eV")
print(f"joint shift, {bands[-2]} bands/100 eV to "
      f"{nbasis}/300 eV = {joint_shift:.4f} eV")
print(f"cutoff shift at all bands, 100 to 300 eV = {cutoff_shift:.4f} eV")
print(f"last band step at 300 eV cutoff = {top_band_step:.4f} eV")
for name, values in zip(("valence", "conduction"), sigma):
    print(f"{name} edge shift, 100 to 300 eV = "
          f"{values[-1, -1] - values[-1, 1]:.4f} eV")
print("MECHANISM")
print(f"weight on bands above {bands[-2]}, G inside 100 eV = {inside:.6f}")
print(f"same weight, G from 100 to 300 eV = {outside:.6f}")
print(f"orbital weight captured, G from 180 to 300 eV = {captured:.4f}")
print(f"cutoff shift without edge d admixture = {plain_shift:.4f} eV")
print(f"density overlap, valence = {overlap_v / BOHR_NM**3:.1f} nm^-3")
print(f"density overlap, conduction = {overlap_c / BOHR_NM**3:.1f} nm^-3")
print(f"gap step 180 to 300 eV, computed = {last_step:.4f} eV")
print(f"gap step 180 to 300 eV, leading estimate = {law_step:.4f} eV")
print("INDEPENDENT CHECKS")
for i, name in enumerate(("valence", "conduction")):
    print(f"{name} Sigma, integral / pole sum = "
          f"{sigma[i, 0, 1]:.5f} / {pole_sigma[i]:.5f} eV")
print(f"largest pair-amplitude difference = {pair_error:.2e}")
print(f"uniform-gas tail momentum = {tail_q / BOHR_NM:.1f} nm^-1")
print(f"uniform-gas tail, RPA / law = {gas_tail * HARTREE:.6f} / "
      f"{gas_law * HARTREE:.6f} eV")
print("SIZES OF NEGLECTED EFFECTS")
print(f"rough electronic dielectric constant = {epsilon_rough:.1f}")
print(f"omitted G=0 correlation in gap = {head:.2f} eV")
print(f"Z valence, conduction ({bands[0]} bands, 100 eV) = "
      f"{z_factor[0]:.3f}, {z_factor[1]:.3f}")
print(f"Gamma lattice sum / continuum tail = {lattice_sum / continuum:.3f}")
print(f"thermal energy at {temperature:.0f} K = "
      f"{boltzmann * temperature / charge:.4f} eV", flush=True)

assert pair_error < 1e-9
assert np.max(np.abs(sigma[:, 0, 1] - pole_sigma)) < 0.01
# The finite tail momentum leaves corrections of order (Fermi momentum/Q)^2
assert abs(gas_tail / gas_law - 1) < 0.04
assert inside < outside / 2
assert abs(flat) < 0.1
assert joint_shift > 0.1 and joint_shift > 3 * abs(flat)
assert cutoff_shift > plain_shift
assert overlap_v > overlap_c and 0 < last_step / law_step < 1.5
print("PASS")
```

Running it gives:

```
MODEL CRYSTAL IN THE ROUGH REGIME OF ZnO
lattice constant = 0.460 nm
cell volume = 0.02433 nm^3
rms radii O s, O p, Zn d = 0.058, 0.069, 0.053 nm
filled levels O s, Zn d = -20.0, -7.0 eV
starting gap = 3.00 eV
d weight at valence edge = 0.25
plane-wave basis cutoff = 800 eV
plane waves = 1243; valence electrons = 18
CORRELATION PART OF GAP (eV)
cutoff eV | G count | bands:      113      229      411      821     1243
       60 |      26 |         -0.8698  -0.8692  -0.8739  -0.8759  -0.8761
      100 |      58 |         -0.8254  -0.7212  -0.6779  -0.6639  -0.6626
      180 |     136 |         -0.7004  -0.4893  -0.3486  -0.2838  -0.2744
      300 |     282 |         -0.6399  -0.3612  -0.1427  -0.0053   0.0195
CONVERGENCE
last band step at 100 eV cutoff = 0.0013 eV
joint shift, 821 bands/100 eV to 1243/300 eV = 0.6834 eV
cutoff shift at all bands, 100 to 300 eV = 0.6821 eV
last band step at 300 eV cutoff = 0.0248 eV
valence edge shift, 100 to 300 eV = -0.5520 eV
conduction edge shift, 100 to 300 eV = 0.1300 eV
MECHANISM
weight on bands above 821, G inside 100 eV = 0.004149
same weight, G from 100 to 300 eV = 0.038268
orbital weight captured, G from 180 to 300 eV = 0.9801
cutoff shift without edge d admixture = 0.5451 eV
density overlap, valence = 3864.1 nm^-3
density overlap, conduction = 633.7 nm^-3
gap step 180 to 300 eV, computed = 0.2938 eV
gap step 180 to 300 eV, leading estimate = 0.3864 eV
INDEPENDENT CHECKS
valence Sigma, integral / pole sum = 0.20437 / 0.20437 eV
conduction Sigma, integral / pole sum = -0.62103 / -0.62103 eV
largest pair-amplitude difference = 1.74e-16
uniform-gas tail momentum = 226.8 nm^-1
uniform-gas tail, RPA / law = -0.004611 / -0.004603 eV
SIZES OF NEGLECTED EFFECTS
rough electronic dielectric constant = 3.7
omitted G=0 correlation in gap = -9.00 eV
Z valence, conduction (113 bands, 100 eV) = 0.983, 0.992
Gamma lattice sum / continuum tail = 0.863
thermal energy at 350 K = 0.0302 eV
PASS
```
